# Laplace evidence and the penalty for an unnecessary film layer: a program that tests the result

```python
"""Laplace evidence for an optional film layer, tested by direct integration.

Result under test, for nested models M0 (no interlayer) and M1 (interlayer):
  B10 = exp(gain) * sqrt(2 pi) * sigma / D * window
gain   : increase of maximum log-likelihood, unconstrained interlayer thickness
sigma  : marginal standard deviation of interlayer thickness (nm)
D      : width of its uniform prior, which starts at zero (nm)
window : Gaussian probability that the thickness lies between 0 and D
Parameter order: interlayer thickness (nm), film thickness (nm), film index.
Data: N=cos(2 Psi), C=sin(2 Psi)cos(Delta), S=sin(2 Psi)sin(Delta).
Fields vary as exp(-i omega t). Optical functions are rough typical forms.
"""
import numpy as np
from scipy.optimize import least_squares, brentq
from scipy.special import ndtr, log_ndtr, gammaln

WAVES = np.linspace(500.0, 900.0, 21)
WAVE = np.tile(WAVES, 2)
ANGLE = np.repeat([65.0, 75.0], len(WAVES))
K = 2 * np.pi / WAVE
SI_INDEX = np.sqrt(1 + 10.7 / (1 - (310.0 / WAVE)**2))
SI_LOSS = 0.07 * np.exp(-(WAVE - 500.0) / 100.0)
FILM_SLOPE = 1.1e4 * (1 / WAVE**2 - 1 / 700.0**2)
OXIDE_INDEX = 1.46
NOISE = 0.0005
D = 5.0
FILM_RANGE = (80.0, 120.0)
INDEX_RANGE = (1.9, 2.1)
LOG_SHARED_PRIOR = np.log(np.ptp(FILM_RANGE) * np.ptp(INDEX_RANGE))
TRUE_NULL = np.array([0.0, 100.0, 2.0])
STEP = np.array([1e-3, 1e-3, 1e-5])


def predict(p, n_layer=OXIDE_INDEX, rough=0.0, d_angle=0.0, d_si=0.0, disp=1.0):
    """Ellipsometric data for each row of p, by the Fresnel recursion."""
    p = np.atleast_2d(p)
    d_layer, d_film, n_film = p[:, 0, None], p[:, 1, None], p[:, 2, None]
    sin2 = np.sin(np.radians(ANGLE + d_angle))**2
    film = (n_film + disp * FILM_SLOPE)**2
    eps = [1.0, film, n_layer**2, (SI_INDEX + d_si + 1j * SI_LOSS)**2]
    thick = [d_film, d_layer]
    if rough > 0:
        # Bruggeman mixture of film material and void in equal parts
        mix = ((1 + film) + np.sqrt((1 + film)**2 + 32 * film)) / 8
        eps.insert(1, mix)
        thick.insert(0, rough)
    q = [np.sqrt(e - sin2 + 0j) for e in eps]
    rs = rp = None
    for i in range(len(eps) - 2, -1, -1):
        fs = (q[i] - q[i + 1]) / (q[i] + q[i + 1])
        a, b = eps[i + 1] * q[i], eps[i] * q[i + 1]
        fp = (a - b) / (a + b)
        if rs is None:
            rs, rp = fs, fp
        else:
            phase = np.exp(2j * K * q[i + 1] * thick[i])
            rs, rp = rs * phase, rp * phase
            rs, rp = (fs + rs) / (1 + fs * rs), (fp + rp) / (1 + fp * rp)
    s2, p2 = np.abs(rs)**2, np.abs(rp)**2
    cross = 2 * rp * np.conj(rs) / (s2 + p2)
    return np.concatenate([(s2 - p2) / (s2 + p2), cross.real, cross.imag], axis=1)


def jacobian(p, first, **optics):
    shift = np.diag(STEP)[first:]
    f = predict(np.vstack([p + shift, p - shift]), **optics)
    k = 3 - first
    return ((f[:k] - f[k:]) / (2 * STEP[first:, None])).T


def fit(data, first, **optics):
    """first=0 frees the interlayer; first=1 holds its thickness at zero."""
    def full(x):
        return np.concatenate([np.zeros(first), x])
    sol = least_squares(lambda x: predict(full(x), **optics)[0] - data,
                        TRUE_NULL[first:].copy(),
                        jac=lambda x: jacobian(full(x), first, **optics),
                        method="lm", x_scale=np.array([1.0, 1.0, 0.01])[first:],
                        ftol=1e-14, xtol=1e-13, gtol=1e-14)
    return full(sol.x)


def frame(data, first, noise, **optics):
    """Best fit and a triangular scaling matrix for local coordinates."""
    p = fit(data, first, **optics)
    jac = jacobian(p, first, **optics)
    return p, np.linalg.cholesky(noise**2 * np.linalg.inv(jac.T @ jac))


def misfit(points, data, noise, **optics):
    return 0.5 * np.sum((predict(points, **optics) - data)**2, axis=1) / noise**2


def place(p, scale, u, first):
    points = np.tile(p, (len(u), 1))
    points[:, first:] += u @ scale.T
    return points


def laplace(data, first, noise, **optics):
    """Log evidence from the full Hessian, best fit, marginal layer width."""
    p, scale = frame(data, first, noise, **optics)
    k, h = 3 - first, 0.1
    unit = np.eye(k) * h
    hess = np.empty((k, k))
    for i in range(k):
        for j in range(k):
            u = np.array([unit[i] + unit[j], unit[i] - unit[j],
                          -unit[i] + unit[j], -unit[i] - unit[j]])
            m = misfit(place(p, scale, u, first), data, noise, **optics)
            hess[i, j] = (m[0] - m[1] - m[2] + m[3]) / (4 * h * h)
    sign, logdet = np.linalg.slogdet(hess)
    assert sign > 0
    log_z = (-misfit(p, data, noise, **optics)[0] + 0.5 * k * np.log(2 * np.pi)
             + np.log(np.diag(scale)).sum() - 0.5 * logdet - LOG_SHARED_PRIOR)
    width = np.sqrt((scale @ np.linalg.inv(hess) @ scale.T)[0, 0])
    if first == 0:
        log_z += np.log(ndtr((D - p[0]) / width) - ndtr(-p[0] / width)) - np.log(D)
    return log_z, p, width


def integrate(data, first, noise, **optics):
    """Log evidence by Gauss-Legendre integration of the nonlinear likelihood."""
    p, scale = frame(data, first, noise, **optics)
    k = 3 - first
    limits = [(-6.5, 6.5)] * k
    if first == 0:
        low = max(-p[0] / scale[0, 0], -6.5)
        limits[0] = (low, min((D - p[0]) / scale[0, 0], max(low, 0) + 6.5))
    x, w = np.polynomial.legendre.leggauss(22)
    axes = [(a + b) / 2 + (b - a) / 2 * x for a, b in limits]
    weights = [(b - a) / 2 * w for a, b in limits]
    u = np.stack([g.ravel() for g in np.meshgrid(*axes, indexing="ij")], axis=1)
    wt = np.prod([g.ravel() for g in np.meshgrid(*weights, indexing="ij")], axis=0)
    points = place(p, scale, u, first)
    assert FILM_RANGE[0] < points[:, 1].min() and points[:, 1].max() < FILM_RANGE[1]
    assert INDEX_RANGE[0] < points[:, 2].min() and points[:, 2].max() < INDEX_RANGE[1]
    m = misfit(points, data, noise, **optics)
    base = m.min()
    log_z = np.log(np.sum(wt * np.exp(base - m))) - base
    log_z += np.log(np.diag(scale)).sum() - LOG_SHARED_PRIOR
    return log_z - (np.log(D) if first == 0 else 0.0)


def log_bayes_laplace(data, noise, **optics):
    return laplace(data, 0, noise, **optics)[0] - laplace(data, 1, noise, **optics)[0]


def log_bayes_integral(data, noise, **optics):
    return integrate(data, 0, noise, **optics) - integrate(data, 1, noise, **optics)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# Optical recursion against characteristic matrices
trial = np.array([1.5, 100.0, 2.0])
recursion = predict(trial)[0].reshape(3, -1)
for j in (0, 17, 35):
    sin2 = np.sin(np.radians(ANGLE[j]))**2
    eps = [1, (2.0 + FILM_SLOPE[j])**2, OXIDE_INDEX**2,
           (SI_INDEX[j] + 1j * SI_LOSS[j])**2]
    q = [np.sqrt(e - sin2 + 0j) for e in eps]
    reflected = []
    for eta in (q, [e / v for e, v in zip(eps, q)]):
        matrix = np.eye(2, dtype=complex)
        for i, d in ((1, 100.0), (2, 1.5)):
            t = K[j] * q[i] * d
            matrix = matrix @ np.array([[np.cos(t), -1j * np.sin(t) / eta[i]],
                                        [-1j * eta[i] * np.sin(t), np.cos(t)]])
        e_field, h_field = matrix @ np.array([1, eta[3]])
        reflected.append((eta[0] * e_field - h_field) / (eta[0] * e_field + h_field))
    rho = -reflected[1] / reflected[0]
    direct = np.array([1 - abs(rho)**2, 2 * rho.real, 2 * rho.imag]) / (1 + abs(rho)**2)
    assert np.allclose(direct, recursion[:, j], atol=1e-10)

# Interior-peak error on the gamma integral of x^N exp(-N x)
gamma_error = {}
for n in (10, 100):
    exact = gammaln(n + 1) - (n + 1) * np.log(n)
    gamma_error[n] = exact - (0.5 * np.log(2 * np.pi / n) - n)
    phi2, phi3, phi4 = n, -2 * n, 6 * n
    correction = 5 * phi3**2 / (24 * phi2**3) - phi4 / (8 * phi2**2)
    assert abs(gamma_error[n] / correction - 1) < 0.01

# One noisy data set without the layer, one with it
rng = np.random.default_rng(12)
clean = predict(TRUE_NULL)[0]
null_data = clean + NOISE * rng.standard_normal(clean.size)
layer_true = 1.5
layer_data = (predict([layer_true, 100.0, 2.0])[0]
              + NOISE * rng.standard_normal(clean.size))
z1, p1, sigma = laplace(null_data, 0, NOISE)
z0, p0, _ = laplace(null_data, 1, NOISE)
null_laplace = z1 - z0
null_integral = log_bayes_integral(null_data, NOISE)
gain = misfit(p0, null_data, NOISE)[0] - misfit(p1, null_data, NOISE)[0]
log_volume = np.log(np.sqrt(2 * np.pi) * sigma / D)
log_window = np.log(ndtr((D - p1[0]) / sigma) - ndtr(-p1[0] / sigma))
closed = gain + log_volume + log_window
assert abs(null_laplace - null_integral) < 0.15
assert abs(closed - null_integral) < 0.2
y1, fit_layer, sigma_layer = laplace(layer_data, 0, NOISE)
y0, fit_without, _ = laplace(layer_data, 1, NOISE)
layer_laplace = y1 - y0
layer_integral = log_bayes_integral(layer_data, NOISE)
layer_gain = (misfit(fit_without, layer_data, NOISE)[0]
              - misfit(fit_layer, layer_data, NOISE)[0])
assert abs(layer_laplace - layer_integral) < 0.1
assert layer_integral > 0

# Sixteen times the data: volume penalty and error at the zero-thickness wall
integral_a = log_bayes_integral(clean, NOISE / 4)
integral_b = log_bayes_integral(clean, NOISE / 16)
error_a = integral_a - log_bayes_laplace(clean, NOISE / 4)
error_b = integral_b - log_bayes_laplace(clean, NOISE / 16)
assert abs(integral_b - integral_a + np.log(4)) < 0.05
assert 2.5 < error_a / error_b < 6

# Break-even thickness for noise-free expected data
def balance(thickness):
    return log_bayes_laplace(predict([thickness, 100.0, 2.0])[0], NOISE)


break_even = brentq(balance, 0.0, 2.0, xtol=1e-6)
balance_integral = log_bayes_integral(predict([break_even, 100.0, 2.0])[0], NOISE)
assert abs(balance_integral) < 0.1

# Repeated null experiments with full nonlinear refits
gains, thicknesses = [], []
for _ in range(200):
    data = clean + NOISE * rng.standard_normal(clean.size)
    a, b = fit(data, 0), fit(data, 1)
    gains.append(misfit(b, data, NOISE)[0] - misfit(a, data, NOISE)[0])
    thicknesses.append(a[0])
gains, thicknesses = np.array(gains), np.array(thicknesses)
log_bayes_set = gains + log_volume + log_ndtr(thicknesses / sigma)
simple_fraction = np.mean(log_bayes_set < 0)
assert abs(np.mean(2 * gains) - 1) < 0.4
assert abs(np.std(thicknesses) / sigma - 1) < 0.25
assert simple_fraction > 0.9

# Unresolved limit: average the likelihood over the entire prior box
blind_noise = 20.0
x, w = np.polynomial.legendre.leggauss(12)
unit_x, unit_w = (x + 1) / 2, w / 2
g = np.stack([v.ravel() for v in np.meshgrid(unit_x, unit_x, unit_x, indexing="ij")], 1)
gw = np.prod([v.ravel() for v in np.meshgrid(unit_w, unit_w, unit_w, indexing="ij")], 0)
box = np.column_stack([D * g[:, 0], FILM_RANGE[0] + np.ptp(FILM_RANGE) * g[:, 1],
                       INDEX_RANGE[0] + np.ptp(INDEX_RANGE) * g[:, 2]])
with_layer = np.sum(gw * np.exp(-misfit(box, clean, blind_noise)))
box[:, 0] = 0
without_layer = np.sum(gw * np.exp(-misfit(box, clean, blind_noise)))
blind_bayes = with_layer / without_layer
blind_naive = np.sqrt(2 * np.pi) * sigma * blind_noise / NOISE / D
assert abs(blind_bayes - 1) < 0.02 and blind_naive > 10

# Free interlayer index: no response at zero thickness, so average explicitly
index_low, index_high = 1.40, 1.52
index_response = np.max(np.abs(predict(TRUE_NULL, n_layer=index_low)
                               - predict(TRUE_NULL, n_layer=index_high)))
assert index_response < 1e-12
x, w = np.polynomial.legendre.leggauss(5)
indices = (index_low + index_high) / 2 + (index_high - index_low) / 2 * x
factors = [np.exp(log_bayes_integral(clean, NOISE, n_layer=n)) for n in indices]
free_index = np.log(np.sum(w / 2 * factors))
fixed_index = log_bayes_integral(clean, NOISE)
assert abs(free_index - fixed_index) < 0.3

# Measurement angle and neglected effects
low_jac = jacobian(TRUE_NULL, 0, d_angle=-15.0)
sigma_low = NOISE * np.sqrt(np.linalg.inv(low_jac.T @ low_jac)[0, 0])
main_jac = jacobian(TRUE_NULL, 0)
sigma_main = NOISE * np.sqrt(np.linalg.inv(main_jac.T @ main_jac)[0, 0])
sigma_conditional = NOISE / np.linalg.norm(main_jac[:, 0])
effects = [("surface roughness 0.5 nm", {"rough": 0.5}),
           ("angle offset 0.02 deg", {"d_angle": 0.02}),
           ("film dispersion 20 percent larger", {"disp": 1.2}),
           ("silicon index +0.004 (roughly 10 K)", {"d_si": 0.004})]

show("Number of data", clean.size, digits=0)
show("Noise of each datum", NOISE)
show("Interlayer prior width D", D, "nm", 1)
show("Silicon index at 500 nm", SI_INDEX[0], digits=3)
show("Silicon index at 900 nm", SI_INDEX[20], digits=3)
show("Gamma integral log error, N=10", gamma_error[10], digits=6)
show("Gamma integral log error, N=100", gamma_error[100], digits=6)
show("Null data: fitted interlayer", p1[0], "nm")
show("Null data: marginal sigma", sigma, "nm")
show("Null data: fitted film thickness, M1", p1[1], "nm")
show("Null data: fitted film index, M1", p1[2], digits=5)
show("Null data: log-likelihood gain", gain)
show("Null data: log volume factor", log_volume)
show("Null data: log window factor", log_window)
show("Null data: closed-form ln B10", closed)
show("Null data: full Laplace ln B10", null_laplace)
show("Null data: integrated ln B10", null_integral)
show("Null data: integrated odds M0 to M1, equal prior odds", np.exp(-null_integral), digits=2)
show("Layer data: true interlayer", layer_true, "nm", 1)
show("Layer data: fitted interlayer", fit_layer[0], "nm")
show("Layer data: marginal sigma", sigma_layer, "nm")
show("Layer data: log-likelihood gain", layer_gain, digits=3)
show("Layer data: full Laplace ln B10", layer_laplace, digits=3)
show("Layer data: integrated ln B10", layer_integral, digits=3)
show("Noise/4, noise-free null data: integrated ln B10", integral_a)
show("Noise/16, noise-free null data: integrated ln B10", integral_b)
show("Wall error of ln B10 at noise/4", error_a, digits=6)
show("Wall error of ln B10 at noise/16", error_b, digits=6)
show("Break-even interlayer, noise-free data", break_even, "nm")
show("Integrated ln B10 at break-even", balance_integral)
show("200 null sets: mean of twice the gain", np.mean(2 * gains), digits=3)
show("200 null sets: thickness scatter / sigma", np.std(thicknesses) / sigma, digits=3)
show("200 null sets: fraction favouring M0", simple_fraction, digits=3)
show("Unresolved test: noise of each datum", blind_noise, digits=1)
show("Unresolved test: integrated B10", blind_bayes, digits=5)
show("Unresolved test: volume factor without window", blind_naive, digits=1)
show("Noise-free null data, fixed index 1.46: ln B10", fixed_index)
show("Noise-free null data, index free 1.40-1.52: ln B10", free_index)
show("Sigma with film thickness and index known", sigma_conditional, "nm", 5)
show("Marginal sigma, angles 65 and 75 deg", sigma_main, "nm")
show("Marginal sigma, angles 50 and 60 deg", sigma_low, "nm")
for name, change in effects:
    apparent = fit(predict(TRUE_NULL, **change)[0], 0)[0]
    show("Apparent interlayer from " + name, apparent, "nm")
print("all assertions hold")
```

Output:

```
Number of data: 126
Noise of each datum: 0.0005
Interlayer prior width D: 5.0 nm
Silicon index at 500 nm: 4.287
Silicon index at 900 nm: 3.625
Gamma integral log error, N=10: 0.008331
Gamma integral log error, N=100: 0.000833
Null data: fitted interlayer: -0.0105 nm
Null data: marginal sigma: 0.0244 nm
Null data: fitted film thickness, M1: 100.0158 nm
Null data: fitted film index, M1: 1.99995
Null data: log-likelihood gain: 0.0929
Null data: log volume factor: -4.4044
Null data: log window factor: -1.0990
Null data: closed-form ln B10: -5.4105
Null data: full Laplace ln B10: -5.4105
Null data: integrated ln B10: -5.4094
Null data: integrated odds M0 to M1, equal prior odds: 223.50
Layer data: true interlayer: 1.5 nm
Layer data: fitted interlayer: 1.5372 nm
Layer data: marginal sigma: 0.0256 nm
Layer data: log-likelihood gain: 1901.166
Layer data: full Laplace ln B10: 1896.812
Layer data: integrated ln B10: 1896.812
Noise/4, noise-free null data: integrated ln B10: -6.4835
Noise/16, noise-free null data: integrated ln B10: -7.8699
Wall error of ln B10 at noise/4: 0.000178
Wall error of ln B10 at noise/16: 0.000044
Break-even interlayer, noise-free data: 0.0724 nm
Integrated ln B10 at break-even: 0.0000
200 null sets: mean of twice the gain: 0.900
200 null sets: thickness scatter / sigma: 0.945
200 null sets: fraction favouring M0: 1.000
Unresolved test: noise of each datum: 20.0
Unresolved test: integrated B10: 1.00005
Unresolved test: volume factor without window: 489.0
Noise-free null data, fixed index 1.46: ln B10: -5.0966
Noise-free null data, index free 1.40-1.52: ln B10: -5.0897
Sigma with film thickness and index known: 0.00209 nm
Marginal sigma, angles 65 and 75 deg: 0.0244 nm
Marginal sigma, angles 50 and 60 deg: 0.0159 nm
Apparent interlayer from surface roughness 0.5 nm: 0.1829 nm
Apparent interlayer from angle offset 0.02 deg: 0.1270 nm
Apparent interlayer from film dispersion 20 percent larger: -0.1579 nm
Apparent interlayer from silicon index +0.004 (roughly 10 K): -0.0288 nm
all assertions hold
```
